The Bethe Sum Rule for Oscillator Strengths at Every Momentum Transfer

**What fails without the rule**

An electron beam that exposes a resist also loses energy in the metal beneath it. To compute that loss one needs the strength of every atomic excitation at every momentum transfer ħq. Optical absorption supplies these strengths at q → 0. A model must continue them to finite q, and nothing in the optical data reveals whether strength has been lost on the way.

Such a loss goes straight into the deposited energy. In the first Born approximation the Coulomb amplitude for exciting state n is proportional to ⟨n|ρ_q|0⟩/q², where

ρ_q = Σ_j exp(iq·r_j)

runs over the atom's N electrons. Squaring gives 1/q⁴, and the solid angle at fixed final state contributes q dq, so the cross section per dq is proportional to |⟨n|ρ_q|0⟩|²/q³. Define the generalized oscillator strength

f_n(q) = [2m(E_n − E_0)/(ħ²q²)] |⟨n|ρ_q|0⟩|².

Weighting the cross section by the energy loss E_n − E_0 turns it into f_n(q)/q, up to a constant. A model that misses a tenth of Σ_n f_n at some q therefore misses a tenth of the energy delivered at that q, if the beam can reach all the losses involved. The missing constraint is

Σ_n f_n(q) = N for every q ≠ 0.

**Setting**

The nucleus is fixed at the origin and the Hamiltonian is

H = Σ_j p_j²/2m + U(r_1, …, r_N).

U is a real function of positions. It contains the nuclear attraction and the full electron repulsion. The state |0⟩ is a normalized bound eigenstate with energy E_0. The sum over n covers a complete set, with an integral over the continuum, and is taken at fixed q. It is not a sum at fixed scattering angle, because at fixed angle q changes with the energy loss.

**First derivation: the double commutator**

Write ρ for ρ_q. Then ρ† = ρ_−q, and ρ and ρ† commute because both are functions of position. Expand

[ρ†, [H, ρ]] = ρ†Hρ − ρ†ρH − Hρρ† + ρHρ†.

In the expectation value, H acting on |0⟩ or ⟨0| gives E_0. The two middle terms give −2E_0⟨ρ†ρ⟩, which is shared equally between the outer two:

⟨0|[ρ†, [H, ρ]]|0⟩ = ⟨0|ρ†(H − E_0)ρ|0⟩ + ⟨0|ρ(H − E_0)ρ†|0⟩.

Inserting the complete set of eigenstates in each term gives

⟨0|[ρ†, [H, ρ]]|0⟩ = Σ_n (E_n − E_0) ( |⟨n|ρ_q|0⟩|² + |⟨n|ρ_−q|0⟩|² ).   (1)

Now evaluate the left side as an operator. U commutes with ρ, so the repulsion drops out here. For the kinetic energy, differentiating a product gives

p_j exp(iq·r_j) = exp(iq·r_j)(p_j + ħq).

Applying this twice replaces p_j² by (p_j + ħq)² to the right of the exponential. Subtracting the original p_j² leaves

[H, ρ] = Σ_j exp(iq·r_j) ( ħq·p_j/m + ħ²q²/2m ).

In the outer commutator, exp(−iq·r_k) commutes with everything here except p_j with j = k. For that term,

[exp(−iq·r_j), p_j] = exp(−iq·r_j)p_j − exp(−iq·r_j)(p_j − ħq) = ħq exp(−iq·r_j).

The two exponentials multiply to one, and each electron contributes (ħ/m)q·(ħq) = ħ²q²/m. Hence

[ρ†, [H, ρ]] = Nħ²q²/m.   (2)

This is a number, so its expectation value does not depend on the state. The exponential was never expanded, so q need not be small.

Equations (1) and (2) fix the sum over q and −q together. To separate them, use parity Π, which reverses all electron positions. It commutes with the atomic H and turns ρ_q into ρ_−q. If |0⟩ has definite parity and the final states are chosen with definite parity, then |⟨n|ρ_q|0⟩| = |⟨n|ρ_−q|0⟩|. The two halves of (1) are equal, so

Σ_n (E_n − E_0)|⟨n|ρ_q|0⟩|² = Nħ²q²/2m.   (3)

Multiplying by 2m/(ħ²q²) gives Σ_n f_n(q) = N. Nothing required |0⟩ to be the lowest state. For an excited initial state, downward transitions enter with negative f_n.

**Second derivation: the energy of a modulated wave function**

Let ψ(r_1, …, r_N) be the wave function of |0⟩, and suppose that it can be chosen real. Spin labels are summed along with the integrals. Let F be any smooth bounded function of the positions, possibly complex. Completeness gives

Σ_n (E_n − E_0)|⟨n|F|0⟩|² = ∫ F*ψ (H − E_0)(Fψ).

The sum is the energy, above E_0, carried by the unnormalized wave function Fψ. By the product rule,

(H − E_0)(Fψ) = F(H − E_0)ψ − (ħ²/2m) Σ_j ( ψ∇_j²F + 2∇_jF·∇_jψ ).

The first term vanishes by the Schrödinger equation, and U vanishes with it. Multiplying the bracket by ψ makes it a divergence:

ψ²∇_j²F + 2ψ∇_jψ·∇_jF = ∇_j·(ψ²∇_jF).

Integrate against F* by parts. The surface term at infinity vanishes because a bound ψ decays. The cusps of ψ where charges meet add no surface term, because ψ and its gradient stay bounded there. The derivative moves to F* and reverses the sign:

Σ_n (E_n − E_0)|⟨n|F|0⟩|² = (ħ²/2m) Σ_j ∫ ψ²|∇_jF|².   (4)

For F = ρ_q, ∇_jF = iq exp(iq·r_j), so |∇_jF|² = q² everywhere. The integral of ψ² is one, and the N electrons give Nħ²q²/2m, which is (3) again. A plane-wave modulation has the same squared gradient everywhere, so the sum is blind to how the electrons are arranged.

**What each derivation assumes**

Both need a complete set of final states, and both were written for a potential that depends on positions alone. The commutator also allows a magnetic field: the field adds to each p_j a function of position, which commutes with ρ and leaves (2) unchanged. The two derivations differ in the symmetry they use.

The commutator gives the average over q and −q for any bound eigenstate, and parity removes the average. It thus covers an open-shell atom in a state with nonzero magnetic quantum number, whose wave function is complex and carries a current. The second derivation gives the sum at a single q without inversion symmetry, but it needs a real ψ. It thus covers a molecule without an inversion centre, if no magnetic field acts and its state can be chosen real.

The gap can be made explicit. For complex ψ,

ψ*∇_jψ = ½∇_j|ψ|² + i(m/ħ)J_j,

where J_j is the probability current of electron j. The first part reproduces (4). The second adds −iħ Σ_j ∫ F*∇_jF·J_j, which for F = ρ_q is

ħ Σ_jk ∫ exp[iq·(r_j − r_k)] q·J_j.

This quantity is real, since the full sum and the gradient term are. Replacing q by −q gives minus its complex conjugate, so it is odd in q and cancels in the average. For a state of definite parity J_j is odd under reversal of all positions, and the term vanishes by itself.

Two electrons in one dimension test the role of repulsion. In atomic units the well is 0.5x² + 0.3x³ + 0.1x⁴, which has no inversion symmetry, and the repulsion is s·exp[−(x₁ − x₂)²]. At q = 0.5, raising s from 0 to 3 lowers ⟨ρ†ρ⟩ from 3.7690 to 3.3557, while the strength sum, from full diagonalization, stays at 2.000000.

The same numbers give a mean over all final states at fixed q. Since ⟨ρ†ρ⟩ = Σ_n |⟨n|ρ|0⟩|², with n = 0 included, dividing (3) by it gives the mean energy transfer

Ē = Nħ²q²/(2m⟨ρ†ρ⟩).

With s = 3 and q = 0.5 this is 2 × 0.125/3.3557 = 0.0745, below the free-electron recoil energy 0.125. The mean counts elastic events, which transfer no energy to the electrons, so it is not the typical loss in an excitation. At q = 3 it is 2 × 4.5/2.0150 = 4.47, close to the recoil energy 4.5. At large q the terms of ⟨ρ†ρ⟩ with j ≠ k oscillate away, ⟨ρ†ρ⟩ tends to N, and the mean transfer tends to that of a free electron at rest.

**How the dipole limit dissolves**

Equation (4) also shows which multipoles carry the strength. Take q along the polar axis and let x = qr. The plane wave is

exp(iq·r) = Σ_L i^L (2L + 1) j_L(x) P_L(cos θ).

For a spherical atom, average the squared gradient of one term over angles. The average of P_L² is 1/(2L + 1), and that of (dP_L/dθ)² is L(L + 1)/(2L + 1), by parts and Legendre's equation. Different L do not mix, because both averages vanish for unequal orders. With n(r) the radial density, normalized to ∫ n dr = N, multipole L carries

S_L(q) = ∫ n(r) (2L + 1) [ j_L′(x)² + L(L + 1)j_L(x)²/x² ] dr.

The S_L add up to N, since the full plane wave has squared gradient q². For small x, j_1 ≈ x/3 − x³/30, so j_1′² ≈ 1/9 − x²/15 and 2j_1²/x² ≈ 2/9 − 2x²/45. Three times their sum gives

S_1 ≈ N − (q²/3)⟨Σ_j r_j²⟩.

As q → 0 only the dipole part survives, which is the Thomas–Reiche–Kuhn rule. At order q² the lost dipole strength reappears as S_0, with x²/9 per electron, and S_2, with 2x²/9. These add to the missing x²/3.

**A copper atom under a 50 keV beam**

Take a free copper atom, 3d¹⁰4s¹ with N = 29, in a spherically averaged, spin-unpolarized Kohn–Sham calculation with local exchange. Correlation, relativity, multiplets and the solid are left out. The virial ratio −V/T comes out as 2.0000000, as self-consistency requires for this functional. Explicit summation over all final orbitals up to l = 80, in a sphere of radius 1.588 nm, gives:

q = 1 nm⁻¹: total 29.00000, dipole part 28.97
q = 10 nm⁻¹: total 29.00000, dipole part 26.79
q = 30 nm⁻¹: total 29.00000, dipole part 20.03
q = 100 nm⁻¹: total 29.00000, dipole part 9.95

The dipole parts agree with the density integral S_1 to all four printed decimals. From 1 to 10 nm⁻¹ the small-q formula would multiply the dipole deficit by 100, from 0.030 to 3.0. The computed deficit is 2.2, so higher powers of q already matter. At 100 nm⁻¹ about two thirds of the strength is not dipolar, yet the total has not moved.

The continuum cannot be left out. In this model, bound final levels take 1.08 of the 29 units at 1 nm⁻¹ and 0.007 at 100 nm⁻¹. The first figure should not be carried over to a real copper atom, because the local exchange potential lacks the −1/r tail that supports the Rydberg levels.

The rule does not hold shell by shell once the exclusion principle acts. For independent electrons in a local potential, (3) with N = 1 gives each orbital a total of one over all final orbitals. Some of those final orbitals are occupied. The strength from a to b is minus that from b to a, because the energy difference changes sign, so forbidden transitions cancel in pairs and the atomic total survives. Individual shells do change. At 1 nm⁻¹ the ten 3d electrons carry 14.9 units, because their negative downward terms are removed, while the six 3p electrons keep 3.6. At 100 nm⁻¹ the values are 10.7 and 6.2. The 1s shell stays at 1.35 instead of 2. Its radius is roughly a₀/29 ≈ 0.002 nm, so qr is still only about 0.2 there.

**Beside a real beam and a real film**

Fifty kilovolts is an ordinary voltage for electron-beam writers, and copper is a common interconnect metal. The four momentum transfers correspond to deflections of 0.85 to 85 mrad, with the energy loss neglected. The orbital energies, −8727 eV for 1s and −910 eV for 2p, are not ionization thresholds; the measured K edge and the lowest L edge lie roughly near 9 keV and 0.9 keV. In a solid film, bonding and collective motion redistribute the valence strength in energy. The derivations apply to the whole film as well, so within their assumptions the sum stays at 29 per atom.

The assumption that matters most in use is that every final state can be reached. At fixed q the largest loss occurs when the beam electron is slowed without being deflected, and for small q it is about ħqv, with v the beam velocity. At 1 nm⁻¹ this is 81 eV. In this model the 3s level lies at −109 eV and the highest occupied level at −3.8 eV, so 3s and all deeper shells are out of reach. They hold 1.30 + 1.39 + 5.67 + 1.05 = 9.4 units, so the beam misses at least 32% of the sum. At 100 nm⁻¹ the limit is 7851 eV, and the 1.35 units of the 1s shell are still missed. The sum rule constrains the atom's response, of which the beam samples a part.

**Where the rule itself fails**

A nonlocal potential V_nl does not commute with ρ. It adds (m/ħ²q²)⟨[ρ†, [V_nl, ρ]]⟩ to the average of the sums at q and −q. Hartree–Fock exchange and nonlocal pseudopotentials are of this kind, so sums over the orbitals of such a fixed one-electron operator in general miss N. Adding a projector of unit strength onto a normalized function proportional to exp[−(x − 0.5)²] to the one-dimensional well, with one electron at q = 1, gives a sum of 0.91959, equal to the predicted value. As q → 0 the shift tends to (m/ħ²)⟨[z, [V_nl, z]]⟩, with z the sum of the electrons' coordinates along q, so the dipole rule is generally broken too.

Relativity changes the kinetic energy. Its leading correction is −p⁴/8m³c². With k = ħq, the double commutator for one electron replaces p⁴ by

|p + k|⁴ + |p − k|⁴ − 2p⁴ = 4p²k² + 8(p·k)² + 2k⁴.

Averaging over directions turns 8(p·k)² into 8p²k²/3. Multiplying by −1/(8m³c²) and by m/k², and summing over electrons with Σp² = 2m⟨T⟩, gives

ΔΣf = −5⟨T⟩/(3mc²) − Nħ²q²/(4m²c²).

For copper ⟨T⟩ = 44.50 keV and mc² = 511 keV, so the first term is −(5/3)(0.0871) = −0.145, or 0.5% of 29. The second is −0.011 at 100 nm⁻¹. This is an estimate of size: at the same order the operator that couples the atom to the beam also changes, and that change is not included. The numerical output lists the remaining shell and beam values.

Values computed for the example and the checks

```
TWO ELECTRONS IN A WELL (model, atomic units)
q=0.5, repulsion=0.0: sum=2.000000, <rho^+ rho>=3.7690
q=0.5, repulsion=3.0: sum=2.000000, <rho^+ rho>=3.3557
q=3.0, repulsion=0.0: sum=2.000000, <rho^+ rho>=2.0203
q=3.0, repulsion=3.0: sum=2.000000, <rho^+ rho>=2.0150
One electron, nonlocal potential, q=1.0: sum=0.91959, predicted=0.91959
COPPER ATOM, local exchange-only Kohn-Sham
Electrons: 29; sphere radius: 1.588 nm; highest final l: 80
Total kinetic energy: 44.50 keV
Virial ratio -V/T: 2.0000000
Orbital 1s: 2 electrons, energy -8727.0 eV
Orbital 2s: 2 electrons, energy -1036.4 eV
Orbital 2p: 6 electrons, energy -909.6 eV
Orbital 3s: 2 electrons, energy -109.1 eV
Orbital 3p: 6 electrons, energy -69.7 eV
Orbital 3d: 10 electrons, energy -4.3 eV
Orbital 4s: 1 electrons, energy -3.8 eV
Beam energy: 50 keV; wave number: 1173.3 nm^-1
q = 1 nm^-1 (q a0 = 0.0529)
  angle (loss neglected) 0.85 mrad; recoil energy 0.0381 eV
  largest loss reachable by the beam 81 eV
  total strength 29.00000; with Pauli blocking 29.00000
  L=1 part 28.9697; from density 28.9697; to bound levels 1.076
q = 10 nm^-1 (q a0 = 0.5292)
  angle (loss neglected) 8.52 mrad; recoil energy 3.8100 eV
  largest loss reachable by the beam 811 eV
  total strength 29.00000; with Pauli blocking 29.00000
  L=1 part 26.7935; from density 26.7935; to bound levels 0.370
q = 30 nm^-1 (q a0 = 1.5875)
  angle (loss neglected) 25.57 mrad; recoil energy 34.2898 eV
  largest loss reachable by the beam 2417 eV
  total strength 29.00000; with Pauli blocking 29.00000
  L=1 part 20.0257; from density 20.0257; to bound levels 0.052
q = 100 nm^-1 (q a0 = 5.2918)
  angle (loss neglected) 85.26 mrad; recoil energy 380.9982 eV
  largest loss reachable by the beam 7851 eV
  total strength 29.00000; with Pauli blocking 29.00000
  L=1 part 9.9526; from density 9.9526; to bound levels 0.007
Shell strengths with Pauli blocking (electrons)
  1s: occupation 2, at 1 nm^-1 1.297, at 100 nm^-1 1.352
  2s: occupation 2, at 1 nm^-1 1.394, at 100 nm^-1 1.612
  2p: occupation 6, at 1 nm^-1 5.672, at 100 nm^-1 6.137
  3s: occupation 2, at 1 nm^-1 1.050, at 100 nm^-1 1.997
  3p: occupation 6, at 1 nm^-1 3.629, at 100 nm^-1 6.243
  3d: occupation 10, at 1 nm^-1 14.893, at 100 nm^-1 10.656
  4s: occupation 1, at 1 nm^-1 1.065, at 100 nm^-1 1.002
Relativistic shift of the sum, q-independent: -0.1451
Relativistic shift, extra at 100 nm^-1: -0.0108
```
